Roughness-limited mobility at long correlation length: the inverse-square-root density law

An undoped GaAs/AlGaAs heterojunction holds a sheet of electrons that a gate has drawn against the interface. The interface is not flat: growth leaves broad mounds, a fraction of a nanometre high and hundreds of nanometres wide. Raising the gate voltage adds electrons and presses them harder against this uneven wall, but it also makes those at the Fermi level faster and harder to deflect. Which effect wins, and by what power of the density?

**1. A flat wall, moved by a small distance**

Let the wall be hard and lie at z = 0, with electrons at z > 0. Their effective mass m is isotropic, V(z) is their potential energy, and e > 0 is the elementary charge. The ground state ψ is real, normalized and zero at the wall:

−(ħ²/2m) ψ″ + Vψ = Eψ.

Move the wall to z = s and keep V(z) fixed. Holding V fixed is what "unscreened" means here: the electrons do not rearrange their own potential in response to the roughness. Call the new state ψₛ and its energy Eₛ. Multiply the new equation by ψ and the old one by ψₛ, subtract, and integrate from s to infinity. The V terms cancel, leaving

(Eₛ − E) ∫ψψₛ dz = −(ħ²/2m) [ψψₛ′ − ψₛψ′] between s and ∞
= (ħ²/2m) ψ(s) ψₛ′(s),

because everything vanishes at infinity and ψₛ(s) = 0. To first order in s, ψ(s) = sψ′(0), ψₛ′(s) = ψ′(0), and the overlap integral is 1. Hence

Eₛ − E = s (ħ²/2m) ψ′(0)².

The slope at the wall can be traded for the mean force. Multiply the original equation by ψ′ and integrate from 0 to infinity, term by term:

−(ħ²/2m) ∫ψ″ψ′ dz = (ħ²/4m) ψ′(0)²,
∫Vψψ′ dz = −½ ∫V′ψ² dz,
E ∫ψψ′ dz = 0.

The sum of the first two equals the third, so (ħ²/2m)ψ′(0)² = ⟨V′⟩. Writing V′ = eF, where F is the magnitude of the confining field,

Eₛ − E = e⟨F⟩s.

A wall pushed into the semiconductor (s > 0) raises the level.

Limit: in a uniform field, moving the wall by s is the same as moving the origin, which adds eFs to the energy. The result agrees.

**2. The field made by the electrons themselves**

Let N be the electron sheet density, N_d the sheet density of depletion charge, taken to lie far deeper than the electrons, and ε the permittivity. Let C(z) be the fraction of electrons between the wall and z. Gauss's law says that the field at z comes from the charge lying deeper:

F(z) = (e/ε)[N_d + N(1 − C(z))].

The average over the electron density C′ needs one integral:

∫C′(1 − C) dz = ∫(1 − C) dC from 0 to 1 = ½.

Therefore, in the mean-field description and whatever the shape of ψ,

⟨F⟩ = (e/ε)(N_d + N/2).

For N ≪ N_d this is the depletion field alone. In the opposite limit, the one needed here,

⟨F⟩ = eN/(2ε).

From here on F denotes this average. A self-consistent mean-field calculation for GaAs at N = 4.00×10¹⁰ cm⁻² tests both stages together. Shifting the wall in the fixed potential changed the level by 0.2805 meV per nm, and eF gives the same 0.2805 meV per nm.

**3. A rough wall**

Now let the wall displacement Δ(r) vary along the interface, with zero mean and correlation

⟨Δ(r)Δ(0)⟩ = D² exp(−r²/L²).

D is the rms height and L the correlation length. If L is much larger than the depth of the electron layer, the subband level follows the wall locally, and the electrons move in the plane in the potential

U(r) = eFΔ(r).

Its rms value is eFD. Its Fourier content comes from the power spectrum of Δ. Each Cartesian direction contributes

∫exp(−x²/L² − iqₓx) dx = √π L exp(−qₓ²L²/4),

and the product of two such factors, times D², is

S(q) = πD²L² exp(−q²L²/4).

For plane waves normalized in area A, the matrix element is M = (1/A)∫U exp(−iq·r) d²r. Squaring and averaging gives a double integral over the correlation function; one integration yields S, the other yields A:

⟨|M|²⟩ = (eF)² S(q)/A.

Take one valley and an isotropic parabolic subband. Scattering is elastic and conserves spin. A deflection by θ removes the fraction 1 − cosθ of the forward momentum, so the momentum relaxation rate is

1/τ = (2π/ħ) Σ ⟨|M|²⟩ (1 − cosθ) δ(E′ − E), summed over final states.

Replace the sum by A/(4π²) ∫k′dk′dθ, and use k′dk′ = m dE′/ħ². The area cancels:

1/τ = [m(eF)²/(2πħ³)] ∫S(q)(1 − cosθ) dθ, θ from 0 to 2π,

where q = 2k sin(θ/2).

Limit of short correlation, kL ≪ 1: S is nearly πD²L² at all angles, and the integral of 1 − cosθ is 2π. Then

1/τ = πm(eFD)²L²/ħ³.

Apart from F², nothing here depends on density, so μ ∝ N⁻². This limit concerns the angular integral; the local-level picture behind U is a separate condition. With L set to 1.5 nm and the density varied from 1 to 4×10¹⁰ cm⁻², the full angular integral gave the exponent −1.998. The broad mounds belong to the opposite limit, kL ≫ 1.

**4. Long correlation length**

Set a = k²L²/2. Since q²L²/4 = k²L² sin²(θ/2) = a(1 − cosθ), the angular integral is πD²L² times

J = ∫exp[−a(1 − cosθ)](1 − cosθ) dθ = 2πe⁻ᵃ[I₀(a) − I₁(a)].

The last form uses the definitions of the modified Bessel functions: 2πI₀ is the integral of exp(a cosθ), and 2πI₁ is the same integral weighted by cosθ. For large a,

I₀ ≈ [eᵃ/√(2πa)] [1 + 1/(8a) + 9/(128a²)],
I₁ ≈ [eᵃ/√(2πa)] [1 − 3/(8a) − 15/(128a²)].

The leading ones cancel in the difference, so

J ≈ [2π/√(2πa)] [1/(2a)] [1 + 3/(8a)]
= √(π/2) a^(−3/2) [1 + 3/(8a)]
= [2√π/(kL)³] [1 + 3/(4k²L²)].

The factor k⁻³ has a simple origin. Only angles θ ≈ q/k of order 1/(kL) matter. There 1 − cosθ ≈ q²/(2k²) supplies two inverse powers of k, and dθ ≈ dq/k supplies the third. Counting deflections to both sides,

∫S(1 − cosθ) dθ ≈ (1/k³) ∫q²S(q) dq, q from 0 to ∞.

For the Gaussian, ∫q² exp(−q²L²/4) dq = 2√π/L³, which reproduces J. The pure k⁻³ law needs this integral to converge, that is, S must fall faster than q⁻³. An exponential correlation exp(−r/L), a plausible form for an interface made of atomic steps, has S ∝ q⁻³ at large q; the integral then grows as ln(kL) and the exponents below change.

Inserting the leading term in the rate,

1/τ = [m(eF)²/(2πħ³)] · πD²L² · 2√π/(k³L³)
= √π m(eFD)²/(ħ³k³L).

For a degenerate gas, the electrons that carry the current have k = k_F. With two spins and one valley, N = k_F²/(2π), or k_F = √(2πN). Thus F² grows as N² and k_F³ as N^(3/2). The stronger push against the wall wins, but only by N^(1/2).

For the prefactor, use μ = eτ/m and F = eN/(2ε):

μ = ħ³k_F³L/(√π m²eF²D²)
= [4ε²ħ³L/(√π m²e³D²)] (2πN)^(3/2)/N².

Since 4(2π)^(3/2)/√π = 8√2 π,

μ = 8√2 π ε²ħ³L/(m²e³D²√N).

At fixed D, L, m and ε, the mobility falls as the inverse square root of the density. Its correction is governed by 1/(k_F L)². Since λ_F = 2π/k_F, a Fermi wavelength far below L makes k_F L large.

**5. The same rate without quantum mechanics**

A limit with k_F L ≫ 1 should have a classical reading. Let a particle of momentum p and speed v travel along x through U, whose correlation is (eFD)² exp[−(x² + y²)/L²]. The transverse force is −∂U/∂y. Its correlation along the path is minus the second y-derivative of the potential correlation at y = 0:

⟨f(x)f(0)⟩ = [2(eFD)²/L²] exp(−x²/L²).

After a time t long compared with L/v, but short enough that the total deflection is still small, the transverse momentum has the variance

⟨p_y²⟩ = t ∫⟨f f⟩ dx/v = 2√π (eFD)²t/(vL).

Dividing by p² gives ⟨θ²⟩, and ⟨cosθ⟩ ≈ 1 − ⟨θ²⟩/2. Forward momentum is thus lost at the rate

1/τ = √π (eFD)²/(p²vL).

Putting p = ħk and v = ħk/m recovers the quantum result. Planck's constant enters only through the momentum.

This matters for validity. The golden rule assumes weak scattering, measured by the phase eFDL/(ħv) gathered across one mound. The classical rate does not need that phase to be small; it needs small deflections, eFD ≪ pv, and a potential smooth on the scale of the wavelength.

The dimensionless coefficient (L/vτ)(pv/eFD)² should be √π, about 1.77. As a test, 6000 Newtonian trajectories were followed in random potentials built from 60 waves each, with eFD/(pv) = 0.01. The growth of ⟨θ²⟩ between path lengths 5L and 20L gave 1.665, against 1.773 from the golden rule. The difference is 6 % of the golden-rule value, inside the 10 % allowed for sampling. The run does not separate sampling error from effects of higher order in the potential.

**6. Numbers for a GaAs heterojunction**

Take as model inputs m = 0.067 m₀ and a relative permittivity of 12.9, close to those of GaAs, with D = 0.20 nm and L = 800 nm for broad mounds. The temperature is 0.3 K, the density 4.00×10¹⁰ cm⁻², and a back gate is assumed to hold the GaAs near flat band.

The mean field is 0.00281 MV/cm. The rms potential is

eFD = 0.2805 meV/nm × 0.20 nm = 0.0561 meV.

The Fermi wave number is 0.0501 nm⁻¹, so λ_F = 125 nm and k_F L = 40.1. The Fermi energy is 1.429 meV. Since pv = 2E_F,

eFD/(pv) = 0.0561/2.858 = 0.0196.

Deflections are small. The Born phase is 0.79 rad, which is not small, so the classical argument is needed to support the rate. With v = ħk_F/m = 8.66×10⁴ m/s,

1/τ = √π × 0.0196² × v/L ≈ 7.4×10⁷ s⁻¹.

Hence τ = 13.5 ns, the mean free path is 1.17 mm, and

μ = eτ/m = 3.55×10⁸ cm²/Vs = 3.55×10⁴ m²/Vs.

At 1, 2 and 4×10¹⁰ cm⁻², with D and L fixed, the full angular integral gives 7.09, 5.02 and 3.55×10⁸ cm²/Vs. A fourfold density halves the mobility; the exponent over this range is −0.499. At the highest density the leading correction to the rate is 0.047 %.

**7. Letting the electrons screen**

The largest omission is screening. In the Thomas–Fermi description, with the finite thickness of the layer neglected and all gates at least about 2L away, each Fourier component of U is multiplied by q/(q + q_s), where

q_s = me²/(2πεħ²) = 0.196 nm⁻¹.

The important q are of order 1/L, far below q_s, so the squared factor is nearly q²/q_s². For the Gaussian, the ratio of ∫q⁴S dq to ∫q²S dq is 6/L². Screening therefore raises the mobility by about

q_s²L²/6 = (0.196 × 800)²/6 ≈ 4100.

The full angular integral gives 4267. Yet the exponent stays at −0.498: q_s does not depend on density in this description, so the factor k⁻³ survives. In this thin-layer description, and for the Gaussian correlation, the exponent survives screening, while the prefactor does not. The shape of the correlation matters: for exp(−r/L) with the same D and L, the exponent over the same range is about −0.61 without screening and about −1.3 with it, and screening raises the mobility only by about 35. Since D = 0.20 nm is less than one GaAs monolayer (0.28 nm), a smooth Gaussian profile is an idealization. The finite thickness makes a modest difference: averaging exp(−q|z−z′|) over the electron layer, with the shape of ψ held fixed during screening, lowers the factor to about 3880 at the main density. It also moves the exponent between 1 and 4×10¹⁰ cm⁻² to about −0.46, because the layer becomes thinner as N rises.

A nearby gate matters more. Take a flat metal gate on the barrier side, at distance d from a thin layer, in a uniform dielectric. Its image charge weakens the screening, and the image also moves when the layer is displaced, which adds to the push. The factor q/(q + q_s) becomes

q(1 + exp(−2qd))/[q + q_s(1 − exp(−2qd))].

For d = 100 nm the mobility is then raised by about 390 instead of 4267, while the exponent stays near −0.50. With the finite thickness of the layer included and d measured from the wall, the factor is about 480 and the exponent about −0.57. The geometry matters too: for a gate on the GaAs side the image term in the push changes sign, and a gate that follows the mounds cancels most of the push instead of adding to it.

**8. Restoring a little depletion charge**

With N_d held fixed, μ ∝ N^(3/2)/(N_d + N/2)². Differentiating the logarithm,

d ln μ/d ln N = 3/2 − 2/(1 + 2N_d/N).

For N_d → 0 this is −1/2; for N_d ≫ N it is +3/2, because the field is then fixed and only the growing Fermi momentum matters. At N = 4.00×10¹⁰ cm⁻², a residual N_d of 1.00×10⁹ cm⁻² multiplies the mobility by 0.907 and changes the exponent to −0.405. Without the back gate, an acceptor density of 10¹³ cm⁻³ and a band bending of 1.5 V would give N_d = 1.46×10¹⁰ cm⁻². This estimate assumes uniformly doped GaAs down to the depletion depth of 14.6 µm; for a thinner grown layer, the charge in the material beneath it must be considered too. With the quoted N_d, the consequences are large. The mobility would be multiplied by 0.334, and the exponent would be +0.345: the trend reverses. To neglect the depletion charge, 2N_d/N must be small compared with one, and a few per cent already shows.

**9. How much room the assumptions leave**

With no depletion charge, the well flattens out deep in the GaAs. The computed continuum edge lies 1.460 meV above the ground level, just 0.031 meV above the Fermi energy. That is about 1.2 kT at 0.3 K, so within this mean-field model some thermal escape from the subband would occur at the main density. The computed thermal change of mobility, +0.2 %, covers the spread of energies within the subband but not this escape.

Lower densities are safer in this respect. Balancing ħ²/(mℓ²) against e²Nℓ/ε gives a layer depth ℓ ∝ N^(−1/3) and well energies ∝ N^(2/3), whereas E_F ∝ N. At 2×10¹⁰ cm⁻² the edge scales to 0.92 meV against a Fermi energy of 0.71 meV. In this mean-field model, which omits exchange and correlation, the two meet at

4.00×10¹⁰ × (1.460/1.429)³ ≈ 4.3×10¹⁰ cm⁻².

This narrow margin is a feature of the mean-field model. Here r_s is about 2.8, and adding exchange and correlation in the local-density approximation moves the edge to about 3.7 meV and places a second subband about 3.4 meV above the ground level; the Fermi energy reaches them only near 3×10¹¹ cm⁻². In either case k_F is less than q_s in this material, up to about 6×10¹¹ cm⁻². A large k_F L then implies a large q_s L, so the strong screening of section 7 cannot be avoided by a better choice of L.

Two further assumptions hold well here. The electron layer has a mean depth of 22.6 nm, well below L, as the local-level picture requires. The wall is also nearly hard. In a barrier of height V_b, with the same mass assumed there, ψ decays over the length b = ħ/√(2mV_b). Matching the slope gives ψ(0) = bψ′(0), so the probability of finding an electron inside the barrier is ψ(0)²b/2 = eFb/(2V_b), where (ħ²/2m)ψ′(0)² = eF was used. For V_b = 0.25 eV this is about 0.085 %.

**10. Beside real devices**

A mobility of 3.55×10⁸ cm²/Vs is far above the rough scale of 10⁷ cm²/Vs known from very clean GaAs structures. It is not a prediction for a device. Screening would raise this roughness limit further, for the Gaussian correlation by a factor of about 4000 with distant gates and of a few hundred with a flat gate 100 nm away on the barrier side (by a few tens for an exponential correlation with distant gates), so in this model broad, shallow mounds are not what limits the mobility; background impurities are a more likely limit. A silicon MOS channel lies outside the law for another reason. For a correlation length of a few nanometres, a rough scale for such an interface, densities near 10¹³ cm⁻² make k_F L of order one. There the full angular integral is needed, with screening, and neither limiting exponent should be assumed. The remaining values for the GaAs case are in the numerical output below.

Computed results

```
effective mass: 0.067 m0
relative permittivity: 12.9
rms roughness D: 0.20 nm
correlation length L: 800 nm
temperature: 0.3 K
main sheet density: 4.00e+10 cm^-2
mean field: 0.00281 MV/cm
level shift per wall shift, computed: 0.2805 meV/nm
level shift per wall shift, formula: 0.2805 meV/nm
mean electron depth: 22.6 nm
Fermi energy: 1.429 meV
continuum edge above ground level: 1.460 meV
Fermi wave number: 0.05013 nm^-1
Fermi wavelength: 125.3 nm
k_F L: 40.11 (dimensionless)
rms scattering potential: 0.0561 meV
relaxation rate: 7.399e+07 s^-1
relaxation time: 13.52 ns
mean free path: 1.171 mm
N = 1.0e+10 cm^-2: mobility, quadrature 7.0863e+08, formula 7.0996e+08 cm^2/Vs
N = 2.0e+10 cm^-2: mobility, quadrature 5.0155e+08, formula 5.0201e+08 cm^2/Vs
N = 4.0e+10 cm^-2: mobility, quadrature 3.5481e+08, formula 3.5498e+08 cm^2/Vs
leading rate correction at main density: 0.0466 %
mobility exponent, long correlation: -0.4990 (dimensionless)
short correlation length for contrast: 1.5 nm
mobility exponent, short correlation: -1.9977 (dimensionless)
rate coefficient, trajectories: 1.665 (dimensionless)
rate coefficient, golden rule: 1.773 (dimensionless)
Thomas-Fermi wave number: 0.1963 nm^-1
mobility factor from screening: 4267 (dimensionless)
mobility exponent with screening: -0.4983 (dimensionless)
acceptor density without back gate: 1.0e+13 cm^-3
band bending without back gate: 1.5 V
back-gated depletion density: 1.00e+09 cm^-2
back-gated mobility factor: 0.907, exponent: -0.405 (dimensionless)
unbiased depletion density: 1.46e+10 cm^-2
unbiased mobility factor: 0.334, exponent: 0.345 (dimensionless)
mobility factor from temperature: 1.00202 (dimensionless)
assumed barrier height: 0.25 eV
estimated barrier penetration: 0.0846 %
Born phase: 0.787 rad
```
